\section*{Cylindrical finite volumes for a uniaxial silicon carbide donor}

\section{Two ways to get the donor energy wrong}

Put a grid node on a donor nucleus and the Coulomb term on the matrix diagonal is infinite. Move the node aside and the entry becomes finite, but its value now depends on where the node was put. Replace $1/r$ by $1/\sqrt{r^2+\delta^2}$ with a fixed $\delta$ and mesh refinement converges to the energy of a different, weaker potential.

A second fault can survive a cure of the first. In a uniaxial crystal the masses and dielectric constants differ across and along the axis. If the two dielectric constants are exchanged in the potential, a hydrogen calculation with equal constants cannot reveal it. What is needed is a Coulomb matrix element with a known error, and a hydrogen limit in which the anisotropic factors still matter.

\section{The envelope equation}

Consider one parabolic conduction valley with effective masses $m_t$ across and $m_l$ along the $z$ axis, and a donor of charge $+1$ screened by static dielectric constants $\varepsilon_t$ and $\varepsilon_l$. Hartree atomic units are used and energies are measured from the valley minimum.

The X valleys of cubic SiC have this axial symmetry, with $\varepsilon_t=\varepsilon_l$. The conduction valleys of the 4H and 6H polytypes have three different masses, so for them a uniaxial model is an approximation. Coupling between valleys, the short-range potential of the impurity, nonparabolicity and wavevector-dependent screening are omitted.

The donor potential $\phi$ satisfies
\begin{equation}
\varepsilon_t(\partial_x^2+\partial_y^2)\phi+\varepsilon_l\partial_z^2\phi=-4\pi\delta(\mathbf r).
\end{equation}
Set $x=\sqrt{\varepsilon_t}\,x'$, $y=\sqrt{\varepsilon_t}\,y'$ and $z=\sqrt{\varepsilon_l}\,z'$. The left side becomes $\nabla'^2\phi$. The volume element grows by $\varepsilon_t\sqrt{\varepsilon_l}$, so the delta function is divided by that factor:
\begin{equation}
\nabla'^2\phi=-\frac{4\pi}{\varepsilon_t\sqrt{\varepsilon_l}}\delta(\mathbf r'),
\qquad
\phi=\frac{1}{\varepsilon_t\sqrt{\varepsilon_l}\,r'} .
\end{equation}
Since $r'^2=\rho^2/\varepsilon_t+z^2/\varepsilon_l$, taking the prefactor under the root gives
\begin{equation}
\phi=\frac{1}{\sqrt{A\rho^2+Bz^2}},\qquad A=\varepsilon_t\varepsilon_l,\quad B=\varepsilon_t^2 .
\label{phi}
\end{equation}
The electron has potential energy $-\phi$. For a state with no angular momentum about the axis,
\begin{equation}
-\frac{1}{2m_t}\frac1\rho\partial_\rho(\rho\,\partial_\rho\psi)
-\frac{1}{2m_l}\partial_z^2\psi-\phi\psi=E\psi .
\label{ema}
\end{equation}
Other angular momenta $M$ would add $M^2/(2m_t\rho^2)$.

\section{One parameter and its limits}

Write $\rho=aR$ and $z=a\sqrt{m_t/m_l}\,Z$. Both kinetic terms then carry the factor $1/(2m_ta^2)$, because
\begin{equation}
\frac{1}{2m_l}\partial_z^2=\frac{1}{2m_l}\frac{m_l}{m_ta^2}\partial_Z^2
=\frac{1}{2m_ta^2}\partial_Z^2 .
\end{equation}
Under the root in \eqref{phi},
\begin{equation}
A\rho^2+Bz^2=\varepsilon_t\varepsilon_la^2(R^2+\beta Z^2),
\qquad \beta=\frac{m_t\varepsilon_t}{m_l\varepsilon_l}.
\end{equation}
The kinetic scale $1/(m_ta^2)$ equals the potential scale $1/(a\sqrt{\varepsilon_t\varepsilon_l})$ when $a=\sqrt{\varepsilon_t\varepsilon_l}/m_t$. The common energy unit is $E_u=m_t/(\varepsilon_t\varepsilon_l)$, and
\begin{equation}
\frac{H}{E_u}=-\frac12\nabla^2-\frac{1}{\sqrt{R^2+\beta Z^2}} .
\label{scaled}
\end{equation}

\paragraph{Hydrogen.} At $\beta=1$ the potential is $-1/r$, with $r^2=R^2+Z^2$. Hence
\begin{equation}
m_t\varepsilon_t=m_l\varepsilon_l
\quad\Longrightarrow\quad
E_n=-\frac{m_t}{2n^2\varepsilon_t\varepsilon_l}.
\label{hyd}
\end{equation}
Equal masses and equal dielectric constants are sufficient but not necessary.

\paragraph{Near hydrogen.} To first order in $1-\beta$,
\begin{equation}
-\frac{1}{\sqrt{r^2-(1-\beta)Z^2}}\simeq-\frac1r-\frac{(1-\beta)Z^2}{2r^3}.
\end{equation}
In the spherical ground state $\langle Z^2/r^3\rangle=\tfrac13\langle1/r\rangle=\tfrac13$, so $E_0/E_u\simeq-\tfrac12-(1-\beta)/6$.

\paragraph{Heavy axial mass.} For any $\beta>0$ the potential in \eqref{scaled} is no lower than $-1/R$, and the axial kinetic energy is not negative. The energy therefore cannot fall below the two-dimensional hydrogen value. That value is $-2$: the positive function $e^{-2R}$ gives
\begin{equation}
-\tfrac12\left(4-\frac2R\right)-\frac1R=-2 .
\end{equation}
The bound is approached as $\beta\to0$. Multiply $e^{-2R}$ by a smooth axial function of width $\beta^{-1/4}$. Its kinetic energy scales as $\beta^{1/2}$, while $\sqrt\beta\,Z$ scales as $\beta^{1/4}$, so both corrections vanish.

\section{The finite-volume matrix}

The Hamiltonian is unchanged by $z\to-z$, so states can be chosen even or odd and $z>0$ suffices. Equation \eqref{ema} is the condition that
\begin{equation}
\int\left[\frac{(\partial_\rho\psi)^2}{2m_t}+\frac{(\partial_z\psi)^2}{2m_l}
-\phi\psi^2-E\psi^2\right]\rho\,d\rho\,dz
\label{functional}
\end{equation}
be stationary. Discretizing this functional, rather than the differential equation, makes the matrix symmetric.

Both directions use cell edges and nodes
\begin{equation}
e_i=L\left(\frac iN\right)^2,\qquad
c_i=L\left(\frac{i+1/2}{N}\right)^2,\qquad i=0,\ldots,N-1,
\end{equation}
with last edge $e_N=L$. The cell weights are
\begin{equation}
w_i=\int_{e_i}^{e_{i+1}}\rho\,d\rho=\frac{e_{i+1}^2-e_i^2}{2},
\qquad s_j=e_{j+1}-e_j .
\end{equation}
Between neighbouring nodes the derivative is a difference quotient. Its square times the node distance leaves one inverse distance, so the face coefficients are
\begin{equation}
g_i=\frac{e_i}{c_i-c_{i-1}},\qquad k_j=\frac{1}{c_j-c_{j-1}} .
\end{equation}
Differentiating the discrete functional with respect to $\psi_{ij}$ and dividing by two gives
\begin{align}
&\frac{s_j}{2m_t}\left[g_i(\psi_{ij}-\psi_{i-1,j})+g_{i+1}(\psi_{ij}-\psi_{i+1,j})\right]\nonumber\\
&+\frac{w_i}{2m_l}\left[k_j(\psi_{ij}-\psi_{i,j-1})+k_{j+1}(\psi_{ij}-\psi_{i,j+1})\right]\nonumber\\
&-Q_{ij}\psi_{ij}=E\,w_is_j\psi_{ij}.
\label{matrix}
\end{align}
Here $Q_{ij}$ is the integral of $\rho\phi$ over the cell.

The boundaries enter through the face coefficients. On the axis $e_0=0$, hence $g_0=0$. At the outer faces $\psi=0$ and the distance is $L-c_{N-1}$. At $z=0$ an even state has no flux, so $k_0=0$; an odd state vanishes there, so $k_0=1/c_0$ with $\psi_{i,-1}=0$.

With $y_{ij}=\sqrt{w_is_j}\,\psi_{ij}$, dividing \eqref{matrix} by $\sqrt{w_is_j}$ gives an ordinary symmetric eigenproblem. The energies below are its lowest eigenvalues, found by shift-invert Lanczos iteration on the sparse matrix.

\section{Integrating through the Coulomb point}

The singularity is integrable in three dimensions, so $Q_{ij}$ is finite in every cell. Let $S=\sqrt{A\rho^2+Bz^2}$. Since $\partial_\rho S=A\rho/S$, the radial integral of $\rho/S$ is $S/A$. An antiderivative of $S$ in $z$ is
\begin{equation}
F(\rho,z)=\frac12\left[zS+\frac{A\rho^2}{\sqrt B}
\operatorname{asinh}\frac{\sqrt B\,z}{\sqrt A\,\rho}\right].
\end{equation}
Differentiation confirms it:
\begin{equation}
\partial_zF=\frac12\left[S+\frac{Bz^2}{S}+\frac{A\rho^2}{S}\right]
=\frac12(S+S)=S .
\end{equation}
The cell integral is therefore a difference over four corners,
\begin{equation}
Q_{ij}=\frac{F(e_{i+1},e_{j+1})-F(e_i,e_{j+1})-F(e_{i+1},e_j)+F(e_i,e_j)}{A}.
\end{equation}
As $\rho\to0$, $\rho^2$ overcomes the logarithmic growth of the inverse hyperbolic sine, and $F(0,z)=\tfrac12\sqrt B\,z^2$. No softening length has been introduced.

For hydrogen and a donor cell $0<\rho<h$, $0<z<h$,
\begin{equation}
I_0=\frac{h^2}{2}\left(\sqrt2+\operatorname{asinh}1-1\right)=0.6478\,h^2 .
\end{equation}
The cell weight is $h^3/2$, so the mean of $1/r$ is $1.2956/h$. Sampling at $\rho=z=h/2$ would give $\sqrt2/h=1.4142/h$, which is 9\% above the mean.

\section{Error from the donor cell}

Suppose the donor-cell integral is multiplied by $s$. The potential energy there changes from $-\phi$ to $-s\phi$, a perturbation $(1-s)\phi$. The azimuthal integral gives $2\pi$ and the mirror cell at $z<0$ gives a factor 2. To leading order in $h$,
\begin{equation}
\Delta E=4\pi|\psi(0)|^2(1-s)I_0=4(1-s)I_0=2.591(1-s)h^2,
\label{shift}
\end{equation}
where the hydrogen value $|\psi(0)|^2=1/\pi$ was used. Corrections are smaller by a factor of order $h$. The density falls by that relative amount across the cell, and a perturbation of strength $1/h$ and range $h$ alters the wavefunction by a relative amount of order $(1/h)h^2=h$.

Uniform meshes in a box of 7 bohr, with $h=0.10$ and $0.05$ bohr, show this approach. Deleting the donor-cell attraction ($s=0$) gives $\Delta E/h^2=1.827$ and $2.186$. Removing a correction linear in $h$ gives
\begin{equation}
2(2.186)-1.827=2.545,
\end{equation}
or 2.544 from unrounded values, about 2\% below the predicted 2.591. For the node value, $s=1.4142/1.2956=1.0916$. The ratios are $-0.2106$ and $-0.2234$, their linear limit is $-0.2362$, and \eqref{shift} predicts $-0.2373$. These ratios change the donor cell alone. Sampling at the node in every cell lowers the energy by about $0.0040$ hartree at $h=0.10$ bohr, roughly twice the donor-cell part.

Even deletion thus costs an error that vanishes as $h^2$. It is not harmless at finite spacing: at $h=0.10$ bohr it raises the energy by $0.0183$ hartree, or 3.7\% of the binding energy. On the graded mesh the donor cell has side $L/N^2$, so this contribution falls as $N^{-4}$. For hydrogen with $L=24$ bohr, deletion shifts the energy by $8.2\times10^{-4}$, $5.4\times10^{-5}$ and $3.5\times10^{-6}$ hartree at $N=36$, 72 and 144. On the coarsest mesh this is comparable to the total error tabulated below, and on the finer meshes the rest of the mesh dominates. The Coulomb rule in the other cells still matters: sampling at the node in every cell gives errors about ten times larger than cell integration on these meshes, and they fall only as $N^{-2}$.

\section{Error from the rest of the mesh}

Let $x$ be either coordinate, $x=Lu^2$, and $\delta=1/(2N)$. The nodes beside a face at $u$ lie at $u\pm\delta$, and their distance is exactly $4Lu\delta$. With $f(u)=\psi(Lu^2)$,
\begin{equation}
\frac{f(u+\delta)-f(u-\delta)}{4Lu\delta}
=\frac{f'}{2Lu}+\frac{\delta^2f'''}{12Lu}+O(\delta^4).
\end{equation}
The chain rule gives $f'=2Lu\psi'$ and $f'''=12L^2u\psi''+8L^3u^3\psi'''$. Substitution yields
\begin{equation}
\frac{\Delta\psi}{\Delta x}=\psi'+\frac{L}{4N^2}
\left(\psi''+\frac23x\psi'''\right)+O(N^{-4}).
\label{local}
\end{equation}
Where $\psi$ is smooth the derivative error is second order in $1/N$. Replacing $\psi^2$ by its node value is also second order, because the node is the midpoint of its cell in $u$ and the term linear in $u-u_i$ integrates to a quantity of order $\delta^3$ per cell.

The donor cusp needs separate attention. There $\psi$ is a constant plus a term proportional to distance, so $\psi''$ and $x\psi'''$ grow no faster than $1/r$. Against the volume factor $r^2dr$ this growth is integrable. That estimate makes an $N^{-2}$ energy error plausible, but it is not a proof of convergence. If
\begin{equation}
E_N=E+CN^{-2}+\text{smaller terms},
\end{equation}
then $4E_{2N}-E_N=3E$ plus smaller terms, and
\begin{equation}
E\simeq\frac{4E_{2N}-E_N}{3}.
\label{rich}
\end{equation}

\section{The hydrogen limit in numbers}

With all masses and dielectric constants equal to one and $L=24$ bohr, the ground energies are as follows.
\begin{center}
\begin{tabular}{rcc}
$N$ & $E_N$ (hartree) & $E_N+\frac12$ (hartree)\\
36 & $-0.4987948$ & $0.0012052$\\
72 & $-0.4996948$ & $0.0003052$\\
144 & $-0.4999235$ & $0.0000765$
\end{tabular}
\end{center}
The base-2 logarithms of successive error ratios are 1.981 and 1.995, close to the expected order 2. Equation \eqref{rich} gives
\begin{equation}
\frac{4(-0.4999235)+0.4996948}{3}=-0.4999997 ,
\end{equation}
an error of $3\times10^{-7}$ hartree. The same extrapolation gives $-0.1249998$ for 2s and $-0.1249999$ for 2p$_0$, against $-1/8$. The 2p$_0$ value exercises the odd boundary condition. The ground-state moments $\langle x^2\rangle$ and $\langle z^2\rangle$ extrapolate to 1.00000 bohr$^2$ each, as spherical hydrogen requires.

A stronger case has $m_t=0.30$, $m_l=0.25$, $\varepsilon_t=10$ and $\varepsilon_l=12$. Both products $m\varepsilon$ equal 3, and \eqref{hyd} predicts
\begin{equation}
E_1=-\frac{0.30}{2(10)(12)}=-0.00125\ \text{hartree}.
\end{equation}
Meshes with $N=72$ and 144 in a box of $24a$ in each physical direction extrapolate to $-0.00125000$ hartree. If $B$ were wrongly set to $\varepsilon_l^2$, the effective $\beta$ would be $(0.30)(12)/[(0.25)(10)]=1.44$. The first-order formula then gives $-0.50+0.44/6=-0.43$ in units of $E_u$, which puts the error at the order of 10\% of the binding energy, far above the grid error. Equal dielectric constants would have hidden it.

\section{A cubic SiC valley}

Take round model parameters $m_t=0.25$, $m_l=0.70$ and $\varepsilon_t=\varepsilon_l=10$ for one X valley. Cubic symmetry is the reason for the single dielectric constant. Then
\begin{equation}
\beta=\frac{0.25}{0.70}=0.3571,\qquad
E_u=\frac{0.25}{100}=0.0025\ \text{hartree}.
\end{equation}
The length unit is $a=10/0.25=40$ bohr across the axis and $40\sqrt{0.25/0.70}=23.9$ bohr along it. The box is $L=24a=960$ bohr in both directions.

For $N=36$, 72 and 144 the ground energies, in $10^{-3}$ hartree, are $-1.70014$, $-1.70432$ and $-1.70538$. The successive changes, $0.00418$ and $0.00106$, have ratio 3.9, near the factor 4 of a second-order error. The lowest odd state, which becomes 2p$_0$ at $\beta=1$, has energies $-0.55457$, $-0.55377$ and $-0.55357$ in the same unit. It rises on refinement while the ground energy falls, so a finite-volume energy cannot be read as an upper bound. Extrapolation gives
\begin{equation}
E_0=-0.0017057\ \text{hartree}=-46.4\ \text{meV},
\end{equation}
\begin{equation}
E_{2p_0}=-0.0005535\ \text{hartree}=-15.1\ \text{meV}.
\end{equation}
Their separation, from unrounded values, is 31.4 meV. The dipole operator $z$ changes the parity in $z$, and neither of the two lowest functions changes sign for $z>0$, so the matrix element between them is not zero. Light polarized along the valley axis can therefore take the donor electron from the ground state to this odd level.

\subsection{A calculation without a spatial grid}

With $c=Z/r$, the scaled potential is
\begin{equation}
-\frac1r\,\frac{1}{\sqrt{1-(1-\beta)c^2}} .
\end{equation}
Its radial and angular factors separate, which suits a basis of products $L_n^{(2)}(2\lambda r)e^{-\lambda r}P_\ell(c)$, with generalized Laguerre and Legendre polynomials. Even states use even $\ell$ and odd states odd $\ell$. Twenty radial and seven angular functions were used, with $\lambda=1.2$ for the ground state and $0.7$ for the odd state. Matrix elements were obtained by Gauss quadrature and the matrix was diagonalized.

The energies are $-0.682295E_u$ and $-0.221403E_u$. Reducing the basis to sixteen radial and six angular functions changes them by less than $3\times10^{-9}E_u$. In hartree they are
\begin{equation}
0.0025(-0.682295)=-0.0017057,\qquad
0.0025(-0.221403)=-0.0005535,
\end{equation}
in agreement with the extrapolated grid. This comparison concerns the numerical solution of the model. It says nothing about the physics the model omits.

\subsection{Reading the result}

Replacing both masses by $m_l$ lowers the kinetic energy of every trial function, and replacing both by $m_t$ raises it. With one dielectric constant the two hydrogen problems bracket the answer:
\begin{equation}
-\frac{0.70}{200}=-0.00350<E_0<-\frac{0.25}{200}=-0.00125\ \text{hartree}.
\end{equation}
The first-order formula gives $-0.5-0.6429/6=-0.607$ in units of $E_u$, compared with $-0.682$. It has the right direction but misses 11\% of the binding energy, so this valley is too anisotropic for first-order accuracy.

The extrapolated root-mean-square widths are 33.0 bohr (1.75 nm) for $x$ and 22.3 bohr (1.18 nm) for $z$. The cloud is flattened along the heavy-mass direction. Divided by their length units, the widths are $33.0/40=0.82$ and $22.3/23.9=0.93$. In scaled coordinates the cloud is thus longer along $Z$, where for $\beta<1$ the attraction falls more slowly with distance.

These widths exceed the cubic lattice constant, roughly 0.4 nm, by only a modest factor. The slowly varying envelope is least secure close to the impurity, which is also where the short-range potential acts and valleys couple. Refining the mesh removes neither omission. The 46.4 meV is the binding energy of this one-valley model, not a prediction for a particular donor species. Higher levels extend farther and need a larger $L$, with $N$ increased to keep the same resolution.
